# Silica's 100 GHz loss tangent estimated from its 457 cm⁻¹ infrared mode: a program that tests the result

```python
"""Loss tangent of silica at 100 GHz from one infrared Lorentz mode.

Result under test: tan(delta) = S*gamma*nu/(eps_s*nu0**2) for nu << nu0.
S: static permittivity step of the mode; gamma: full damping width (cm^-1);
nu0: mode wavenumber (cm^-1); nu: signal wavenumber (cm^-1);
eps_s: total static permittivity. Fields vary as exp(-i*omega*t).
Parameters of other bands, dry-glass absorption and water are rough inputs.
"""
import numpy as np
from scipy.constants import c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

S, nu0, gamma, eps_s = 0.72, 457.0, 50.0, 3.8
frequency = 100e9                        # Hz
nu = frequency / (100 * c)               # cm^-1
eps_rest = eps_s - S


def mode(wavenumber, strength=S, centre=nu0, damping=gamma):
    """Complex permittivity contribution of a Lorentz mode."""
    return strength * centre**2 / (
        centre**2 - wavenumber**2 - 1j * damping * wavenumber)


# Low-frequency estimate and full Lorentz response
loss_estimate = S * gamma * nu / nu0**2
tan_estimate = loss_estimate / eps_s
eps_full = eps_rest + mode(nu)
tan_full = eps_full.imag / eps_full.real
x, g = nu / nu0, gamma / nu0
correction = (2 - g**2 - S * (1 - g**2) / eps_s) * x**2
actual_correction = tan_full / tan_estimate - 1
assert abs(actual_correction / correction - 1) < 0.01
assert abs(tan_estimate - 1.5e-4) < 0.05e-4

# Strength from the absorption integral
def absorption_integrand(w):
    return mode(w).imag / w

area = quad(absorption_integrand, 1e-9, 2000, points=[400, 457, 520],
            limit=300)[0]
area += quad(absorption_integrand, 2000, np.inf)[0]
strength_integral = 2 * area / np.pi
assert abs(strength_integral - S) < 1e-6

# Width of the absorption band nu*eps'' found from the spectrum
def half_height(w):
    return w * mode(w).imag - 0.5 * nu0 * mode(nu0).imag

lower = brentq(half_height, 300, nu0)
upper = brentq(half_height, nu0, 650)
band_width = upper - lower
assert abs(band_width - gamma) < 1e-6

# Time-domain work done by the field; time in ps, field amplitude one
to_rad_ps = 2 * np.pi * 100 * c * 1e-12
omega0, damping_rate = nu0 * to_rad_ps, gamma * to_rad_ps
omega = 2 * np.pi * frequency * 1e-12
period = 2 * np.pi / omega


def driven_oscillator(time, state):
    polarization, current, work = state
    field = np.cos(omega * time)
    acceleration = (S * omega0**2 * field - damping_rate * current
                    - omega0**2 * polarization)
    return [current, acceleration, field * current]


motion = solve_ivp(driven_oscillator, (0, 2 * period), [0, 0, 0],
                   method="DOP853", t_eval=[period, 2 * period],
                   rtol=1e-10, atol=1e-12)
assert motion.success
work_cycle = motion.y[2, 1] - motion.y[2, 0]
tan_time = work_cycle / (2 * np.pi * 0.5 * eps_s)
assert abs(tan_time / tan_estimate - 1) < 1e-3

# Power attenuation, checked with the complex refractive index
alpha = 2 * np.pi * nu * np.sqrt(eps_s) * tan_estimate
alpha_full = 4 * np.pi * nu * np.sqrt(eps_full).imag
assert abs(alpha / alpha_full - 1) < 1e-3
attenuation_db = 10 * alpha / np.log(10)

# Other infrared bands: rough positions, widths and middle-band strength;
# the high band is assumed to take all the static permittivity left over
eps_electronic = 2.1
S_mid, nu_mid, gamma_mid = 0.10, 810.0, 70.0
nu_high, gamma_high = 1075.0, 70.0
S_high = eps_s - eps_electronic - S - S_mid
tan_mid = S_mid * gamma_mid * nu / nu_mid**2 / eps_s
tan_high = S_high * gamma_high * nu / nu_high**2 / eps_s
tan_bands = tan_estimate + tan_mid + tan_high
eps_bands = (eps_electronic + mode(nu) + mode(nu, S_mid, nu_mid, gamma_mid)
             + mode(nu, S_high, nu_high, gamma_high))
assert abs(eps_bands.imag / eps_bands.real / tan_bands - 1) < 1e-3

# Same band width, but mostly from a Gaussian spread of mode frequencies
gamma_intrinsic = 10.0
offsets = np.linspace(-5, 5, 401)
weights = np.exp(-offsets**2 / 2)
weights /= weights.sum()
spectrum_grid = np.arange(340.0, 580.0, 0.2)


def spread_loss(w, sigma):
    centres = nu0 + sigma * offsets
    w = np.atleast_1d(w)[:, None]
    return mode(w, S, centres, gamma_intrinsic).imag @ weights


def spread_width(sigma):
    band = spectrum_grid * spread_loss(spectrum_grid, sigma)
    peak = int(np.argmax(band))
    half = band[peak] / 2
    left = np.interp(half, band[:peak + 1], spectrum_grid[:peak + 1])
    right = np.interp(half, band[peak:][::-1], spectrum_grid[peak:][::-1])
    return right - left


sigma = brentq(lambda s: spread_width(s) - gamma, 10, 30, xtol=1e-4)
tan_spread = spread_loss(nu, sigma)[0] / eps_s
spread_prediction = (tan_estimate * gamma_intrinsic / gamma
                     * (1 + 3 * sigma**2 / nu0**2))
assert abs(tan_spread / spread_prediction - 1) < 1e-3

# Rough dry-glass absorption at 1 THz, scaled with tan(delta) ~ frequency
alpha_dry_thz = 2.0                      # cm^-1, rough input
nu_thz = 1e12 / (100 * c)
tan_dry_thz = alpha_dry_thz / (2 * np.pi * nu_thz * np.sqrt(eps_s))
tan_dry = tan_dry_thz * frequency / 1e12
eps_thz = eps_rest + mode(nu_thz)
alpha_model_thz = 4 * np.pi * nu_thz * np.sqrt(eps_thz).imag
scaling_ratio = eps_thz.imag / eps_thz.real / tan_full
assert abs(scaling_ratio / 10 - 1) < 0.02

# Liquid-like water inclusions: rough room-temperature Debye parameters
water_static, water_high, water_time = 78.0, 5.0, 8.3   # time in ps
eps_water = water_high + (water_static - water_high) / (
    1 - 1j * omega * water_time)
water_slope = 3 * eps_s * (eps_water - eps_s) / (eps_water + 2 * eps_s)
water_fraction = 1e-3
tan_water = water_fraction * water_slope.imag / eps_s
equal_fraction = loss_estimate / water_slope.imag


# Coated sphere: y = eps*r*phi'/phi is continuous at the water surface
def radial_response(log_radius, y):
    return 2 * eps_s - y - y**2 / eps_s


sphere = solve_ivp(radial_response, (0, -np.log(water_fraction) / 3),
                   [complex(eps_water)], rtol=1e-10, atol=1e-12)
assert sphere.success
sphere_increment = sphere.y[0, -1] - eps_s
assert abs(sphere_increment / (water_fraction * water_slope) - 1) < 3e-3

print(f"Mode wavenumber: {nu0:.0f} cm^-1")
print(f"Mode strength S: {S:.2f}")
print(f"Mode damping: {gamma:.0f} cm^-1")
print(f"Total static permittivity: {eps_s:.1f}")
print(f"Permittivity without this mode: {eps_rest:.2f}")
print(f"Signal frequency: {frequency/1e9:.0f} GHz")
print(f"Signal wavenumber: {nu:.4f} cm^-1")
print(f"Ratio nu/nu0: {x:.5f}")
print(f"Ratio gamma/nu0: {g:.4f}")
print(f"Strength from absorption integral: {strength_integral:.6f}")
print(f"Full width of nu*eps'': {band_width:.4f} cm^-1")
print(f"Estimated eps'': {loss_estimate:.4e}")
print(f"Estimated loss tangent: {tan_estimate:.4e}")
print(f"Full Lorentz loss tangent: {tan_full:.4e}")
print(f"Time-domain loss tangent: {tan_time:.4e}")
print(f"Relative correction, predicted: {correction:.3e}")
print(f"Relative correction, actual: {actual_correction:.3e}")
print(f"Power absorption coefficient: {alpha:.3e} cm^-1")
print(f"Power attenuation: {attenuation_db:.4f} dB/cm")
print(f"Rough electronic permittivity: {eps_electronic:.1f}")
print(f"Middle band, rough: S={S_mid:.2f}, {nu_mid:.0f} cm^-1, "
      f"damping {gamma_mid:.0f} cm^-1")
print(f"High band, rough, S as remainder: S={S_high:.2f}, {nu_high:.0f} cm^-1, "
      f"damping {gamma_high:.0f} cm^-1")
print(f"Middle-band loss tangent: {tan_mid:.2e}")
print(f"High-band loss tangent: {tan_high:.2e}")
print(f"Three-band loss tangent: {tan_bands:.2e}")
print(f"Three-band / one-mode loss: {tan_bands/tan_estimate:.2f}")
print(f"Intrinsic damping in spread model: {gamma_intrinsic:.0f} cm^-1")
print(f"Gaussian standard deviation: {sigma:.2f} cm^-1")
print(f"Spread-model loss tangent: {tan_spread:.2e}")
print(f"Spread-model / one-mode loss: {tan_spread/tan_estimate:.3f}")
print(f"Rough dry-glass absorption at 1 THz: {alpha_dry_thz:.1f} cm^-1")
print(f"One-mode absorption at 1 THz: {alpha_model_thz:.2f} cm^-1")
print(f"Dry-glass loss tangent scaled to 100 GHz: {tan_dry:.1e}")
print(f"Scaled dry-glass / one-mode loss: {tan_dry/tan_estimate:.1f}")
print(f"Water Debye static permittivity, rough: {water_static:.0f}")
print(f"Water Debye high permittivity, rough: {water_high:.0f}")
print(f"Water Debye time, rough: {water_time:.1f} ps")
print(f"Water permittivity at 100 GHz: {eps_water.real:.1f} "
      f"+ {eps_water.imag:.1f} i")
print(f"Example water volume fraction: {100*water_fraction:.1f} percent")
print(f"Added water loss tangent: {tan_water:.1e}")
print(f"Water / one-mode loss: {tan_water/tan_estimate:.1f}")
print(f"Water fraction for equal loss: {100*equal_fraction:.3f} percent")
print("all assertions hold")
```

Printed output:

```
Mode wavenumber: 457 cm^-1
Mode strength S: 0.72
Mode damping: 50 cm^-1
Total static permittivity: 3.8
Permittivity without this mode: 3.08
Signal frequency: 100 GHz
Signal wavenumber: 3.3356 cm^-1
Ratio nu/nu0: 0.00730
Ratio gamma/nu0: 0.1094
Strength from absorption integral: 0.720000
Full width of nu*eps'': 50.0000 cm^-1
Estimated eps'': 5.7498e-04
Estimated loss tangent: 1.5131e-04
Full Lorentz loss tangent: 1.5132e-04
Time-domain loss tangent: 1.5133e-04
Relative correction, predicted: 9.594e-05
Relative correction, actual: 9.595e-05
Power absorption coefficient: 6.182e-03 cm^-1
Power attenuation: 0.0268 dB/cm
Rough electronic permittivity: 2.1
Middle band, rough: S=0.10, 810 cm^-1, damping 70 cm^-1
High band, rough, S as remainder: S=0.88, 1075 cm^-1, damping 70 cm^-1
Middle-band loss tangent: 9.37e-06
High-band loss tangent: 4.68e-05
Three-band loss tangent: 2.07e-04
Three-band / one-mode loss: 1.37
Intrinsic damping in spread model: 10 cm^-1
Gaussian standard deviation: 18.90 cm^-1
Spread-model loss tangent: 3.04e-05
Spread-model / one-mode loss: 0.201
Rough dry-glass absorption at 1 THz: 2.0 cm^-1
One-mode absorption at 1 THz: 0.62 cm^-1
Dry-glass loss tangent scaled to 100 GHz: 4.9e-04
Scaled dry-glass / one-mode loss: 3.2
Water Debye static permittivity, rough: 78
Water Debye high permittivity, rough: 5
Water Debye time, rough: 8.3 ps
Water permittivity at 100 GHz: 7.6 + 13.5 i
Example water volume fraction: 0.1 percent
Added water loss tangent: 1.1e-03
Water / one-mode loss: 7.4
Water fraction for equal loss: 0.014 percent
all assertions hold
```
